Question: How does the damping control a complex polarisation propagator spectrum?

I solve (E[2] − (ω + iγ)S[2])N = Q[1] at the carbon K-edge of ethylene with γ = 0.1 eV. What sets the height, width and wings of a peak? What happens for small and large γ and ω, and where are the crossovers?

Answer

Use atomic units, a weak field ∝ exp(−iωt) with ω ≥ 0, the dipole approximation and one damping γ > 0 for all states, and write z = ω + iγ. For real orbitals and orthonormal excitations, the Hessian E[2] has real symmetric blocks A (diagonal) and B (off-diagonal), the metric is S[2] = diag(1, −1), and the dipole gradient is Q[1] = (g, g). Take a stable reference state, so that P = A + B and M = A − B are positive definite.

1. From the equations to the cross section

Put N = (X, Y), s = X + Y and a = X − Y. Adding and subtracting the block rows gives (Ps − za)/2 = g and Ma − zs = 0. With ′ for real and ″ for imaginary parts,

(Ps′ − ωa′ + γa″)/2 = g
Ps″ − ωa″ − γa′ = 0
Ma′ − ωs′ + γs″ = 0
Ma″ − ωs″ − γs′ = 0.

The polarisability along the field is α = Q[1]ᵀN = gᵀs. Eliminate a, and let √M P √M have eigenvalues ωₙ² and orthonormal eigenvectors tₙ. With transition moments μₙ = tₙᵀ√M g/√ωₙ,

α = Σ 2ωₙμₙ²/(ωₙ² − z²),

Im α = Σ μₙ² [γ/((ωₙ − ω)² + γ²) − γ/((ωₙ + ω)² + γ²)].

From here on, average over random orientations: α = Σ fₙ/(ωₙ² − z²), with fₙ = (2/3)ωₙ|μₙ|² and |μₙ|² summed over the three axes. For field amplitude F, the absorbed power ωF² Im α/2 divided by the intensity cF²/(8π) is

σ = 4πω Im α/c.

2. Dimensional analysis

The oscillator strength f is a pure number, so one line depends on two ratios, x = ω/ωₙ and η = γ/ωₙ:

α = (f/ωₙ²)/[1 − (x + iη)²].

With Ω² = ωₙ² + γ², its cross section is

σ = 8πfγω²/{c[(ω² − Ω²)² + 4γ²ω²]} = σ₀/(1 + ξ²),

where ξ = (ω² − Ω²)/(2γω) and σ₀ = 2πf/(cγ). In SI units, with γ an energy, σ₀ = e²ħf/(2ε₀mₑcγ).

The peak has height σ₀ and lies at ω = Ω. Half height, ξ = ±1, occurs at ω = √(Ω² + γ²) ± γ, so the full width is 2γ for any γ. The substitution ω → Ω²/ω leaves σ unchanged, and dξ = (1 + Ω²/ω²)dω/(2γ). The area over positive frequencies is therefore γ∫σ dξ = πγσ₀ = 2π²f/c, independent of γ.

3. Limits in frequency

Expanding the denominator gives

ω ≪ Ω: σ/σ₀ ≈ (4γ²ω²/Ω⁴)[1 + 2(ωₙ² − γ²)ω²/Ω⁴],

ω ≫ Ω: σ/σ₀ ≈ (4γ²/ω²)[1 + 2(ωₙ² − γ²)/ω²].

The leading terms cross at ω = Ω. For a detuning d = ω − Ω with |d| ≪ Ω, ξ ≈ (d/γ)[1 − (d/Ω)/2], so

σ/σ₀ ≈ [γ²/(γ² + d²)] [1 + (d/Ω)d²/(γ² + d²)].

This is a Lorentzian with a raised high-energy side. Its centre crosses over to 1/d² wings at |d| = γ. For two equal Lorentzians a distance Δ apart, the midpoint curvature has the sign of 3Δ² − 4γ², so a dip separates them when Δ > 2γ/√3.

4. Limits in damping

For γ ≪ |ω − ωₙ|,

σ ≈ {8πfγω²/[c(ωₙ² − ω²)²]} [1 − 2γ²(ωₙ² + ω²)/(ωₙ² − ω²)²].

The wings scale as γ and the peak as 1/γ at fixed area, so σ → (2π²f/c)δ(ω − ωₙ) as γ → 0. For η ≪ 1 the peak lies at Ω ≈ ωₙ + γ²/(2ωₙ).

Beyond the crossover η = 1, for η ≫ 1, the damping sets the position: Ω ≈ γ + ωₙ²/(2γ), and

σ/σ₀ ≈ [4γ²ω²/(γ² + ω²)²] [1 − 2ωₙ²(γ² − ω²)/(γ² + ω²)²].

5. The imaginary axis

Setting ω = 0 and γ = ν makes s″ and a′ vanish and gives the real function α(iν) = Σ fₙ/(ωₙ² + ν²). Each term crosses over at ν = ωₙ:

ν ≪ all ωₙ: α(iν) ≈ Σ fₙ/ωₙ² − ν² Σ fₙ/ωₙ⁴,

ν ≫ all ωₙ: α(iν) ≈ Σ fₙ/ν² − Σ fₙωₙ²/ν⁴.

6. Numbers for the edge

Take a two-pole model with four assumed parameters: a core line at ω₁ = 285 eV with f₁ = 0.1, and one pole for the valence spectrum at ω₂ = 20 eV with f₂ = 12. The results belong to this model, not to real ethylene.

At γ = 0.1 eV the core line has η = 3.51 × 10⁻⁴, a height of 0.349 Å², a full width of 0.20 eV and an area of 0.110 eV Å². Damping shifts its peak by 1.75 × 10⁻⁵ eV. An equal neighbour would produce a dip at separations above 0.115 eV.

The common damping also puts a valence wing, about 8πf₂γ/(cω₁²) for ω₂, γ ≪ ω₁, under the edge. With r = √(f₁/f₂), its ratio to the core peak is (2γ/(rω₁))² = 5.91 × 10⁻⁵. This ratio reaches 1 at γ ≈ rω₁/2 = 13.0 eV.

Between the poles, equating the two small-γ wings gives the crossover

ω² = (ω₁² + rω₂²)/(1 + r),

or ω = 273 eV, which is 12.1 eV below the core line. Both wings scale as γ, so reducing γ leaves this crossover fixed at leading order.

At ω = 0, the same damping lowers α below its static value by the fraction γ²(Σ fₙ/ωₙ⁴)/(Σ fₙ/ωₙ²) = 2.5 × 10⁻⁵. The core's share of α(iν) rises from 4.1 × 10⁻⁵ at ν = 0 to f₁/(f₁ + f₂) = 0.0083 for ν ≫ ω₁.